# Penetration depth of an evanescent X-ray wave below the critical angle: a program that tests the result

```python
# Result under test: the 1/e depth of the intensity |E|^2 of an X-ray wave
# that meets a flat medium at grazing angle alpha (measured from the surface):
#   depth = [sqrt(D^2 + eta^2) + D]^(-1/2) / (sqrt(2) k),  D = chi - sin(alpha)^2
# and its limit for alpha -> 0, eta -> 0:  depth0 = c / (2 omega_p).
# Permittivity = 1 - chi + i eta, chi = (omega_p/omega)^2,
# omega_p^2 = 4 pi rho, eta = mu/k, k = omega/c (vacuum wave number),
# rho = electron density, mu = linear absorption coefficient.
# All variables are in atomic units unless the name carries a unit.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import erf

hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
angstrom = 1e-10 / sc.physical_constants["Bohr radius"][0]   # in bohr
c = 1 / sc.fine_structure

# Rough parameters in the regime of a silicon wafer
photon_eV = 8000.0
density_per_A3 = 0.70
absorption_length_A = 7.0e5

omega = photon_eV / hartree_eV
k = omega / c
rho = density_per_A3 / angstrom**3
omega_p = np.sqrt(4 * np.pi * rho)
chi = (omega_p / omega)**2
mu = 1 / (absorption_length_A * angstrom)
eta = mu / k
critical_angle = np.arcsin(np.sqrt(chi))
depth0 = c / (2 * omega_p)


def depth_formula(angle, chi=chi, eta=eta, k=k):
    D = chi - np.sin(angle)**2
    return 1 / (np.sqrt(2) * k * np.sqrt(np.sqrt(D**2 + eta**2) + D))


def sharp(z):
    """Density profile of a flat surface; the surface node counts half."""
    return 0.5 * (1 + np.sign(z))


def solve_wave(angle, scale, profile=sharp, omega=omega, eta=eta,
               step=0.5 * angstrom):
    """Finite-difference solution of the wave equation, unit incoming wave.

    The length scale only sets the box (20 scales deep) and the window in
    which the decay is read.  Returns z, |E|^2 and the measured 1/e depth.
    """
    k = omega / c
    q = k * np.sin(angle)
    n_top = int(round(100 * angstrom / step))
    n_bottom = int(round(20 * scale / step))
    z = step * np.arange(-n_top, n_bottom)
    response = (omega_p / omega)**2 - 1j * eta
    kz_squared = k**2 * (np.sin(angle)**2 - response * profile(z))
    bands = np.ones((3, z.size), dtype=complex)
    bands[1] = -2 + step**2 * kz_squared
    bands[1, 0] += 2j * step * q
    bands[0, 1] = 2
    source = np.zeros(z.size, dtype=complex)
    source[0] = 4j * step * q * np.exp(1j * q * z[0])
    intensity = np.abs(solve_banded((1, 1), bands, source))**2
    first = n_top + int(round(scale / step))
    last = first + 16 * int(round(2 * scale / step / 16))
    measured = (z[last] - z[first]) / np.log(intensity[first] / intensity[last])
    return z, intensity, measured


# Free-electron response from the equation of motion, electron starting at rest
period = 2 * np.pi / omega
times = np.linspace(0, period, 400, endpoint=False)
motion = solve_ivp(lambda t, y: [y[1], -np.cos(omega * t)], (0, period),
                   [0.0, 0.0], method="DOP853", t_eval=times,
                   rtol=1e-10, atol=1e-15, max_step=period / 50)
swing = 2 * np.mean(motion.y[0] * np.cos(omega * times))
chi_from_motion = 4 * np.pi * rho * swing
assert abs(chi_from_motion / chi - 1) < 1e-6

# Absorption coefficient and refractive index from the permittivity
index = np.sqrt(1 - chi + 1j * eta)
delta, beta = 1 - index.real, index.imag
assert abs(2 * k * beta / mu - 1) < 1e-4

print(f"photon energy: {photon_eV:.0f} eV")
print(f"wavelength: {2*np.pi/k/angstrom:.4f} angstrom")
print(f"wave number k: {k/angstrom**-1:.4f} 1/angstrom")
print(f"electron density: {density_per_A3:.2f} 1/angstrom^3")
print(f"absorption length 1/mu: {absorption_length_A:.0f} angstrom")
print(f"plasma energy: {omega_p*hartree_eV:.2f} eV")
print(f"chi: {chi:.4e}, from electron motion: {chi_from_motion:.4e}")
print(f"eta: {eta:.4e}, eta/chi: {eta/chi:.4f}")
print(f"delta: {delta:.4e}, beta: {beta:.4e}")
print(f"critical angle: {np.degrees(critical_angle):.4f} degree"
      f" = {1e3*critical_angle:.3f} mrad")
print(f"zero-angle depth c/(2 omega_p): {depth0/angstrom:.2f} angstrom"
      f" = {depth0/angstrom/10:.3f} nm")

# Depth and surface intensity: formula against the numerical wave
print("angle (degree) | depth formula, wave (angstrom) | surface |E|^2")
angles = [np.radians(a) for a in (0.05, 0.10, 0.15, 0.20)]
angles += [critical_angle, np.radians(0.30)]
small_angle_error = 0.0
for angle in angles:
    predicted = depth_formula(angle)
    z, intensity, measured = solve_wave(angle, predicted)
    s = np.sin(angle)
    fresnel = abs(2 * s / (s + np.sqrt(s**2 - chi + 1j * eta)))**2
    surface = intensity[np.argmin(np.abs(z))]
    assert abs(measured / predicted - 1) < 1e-4
    assert abs(surface / fresnel - 1) < 1e-3
    usual = depth_formula(np.arcsin(angle), chi=2 * delta, eta=2 * beta)
    small_angle_error = max(small_angle_error, abs(usual / predicted - 1))
    print(f"  {np.degrees(angle):.4f} | {predicted/angstrom:.2f},"
          f" {measured/angstrom:.2f} | {surface:.4f}")
assert small_angle_error < 1e-3
print(f"largest error of small-angle form: {small_angle_error:.1e}")

# Zero-angle limit without absorption, at two photon energies
tiny = np.radians(0.001)
for factor in (1, 2):
    z, intensity, measured = solve_wave(tiny, depth0, omega=factor * omega,
                                        eta=0.0)
    assert abs(measured / depth0 - 1) < 2e-4
    print(f"wave at 0.001 degree, {factor*photon_eV:.0f} eV, no loss:"
          f" {measured/angstrom:.3f} angstrom")
    if factor == 1:
        surface_tiny = intensity[np.argmin(np.abs(z))]
        assert abs(surface_tiny / (4 * np.sin(tiny)**2 / chi) - 1) < 1e-3
        print(f"surface |E|^2 at 0.001 degree: {surface_tiny:.2e}")

# Lossless law below the critical angle
work = np.radians(0.15)
lossless = depth0 / np.sqrt(1 - np.sin(work)**2 / chi)
z, intensity, measured = solve_wave(work, lossless, eta=0.0)
surface = intensity[np.argmin(np.abs(z))]
assert abs(measured / lossless - 1) < 1e-4
assert abs(surface / (4 * np.sin(work)**2 / chi) - 1) < 1e-3
print(f"lossless depth at 0.15 degree: {lossless/angstrom:.2f} angstrom")

# Absorption enters the zero-angle depth only in second order
with_loss = 1 / (2 * k * np.sqrt(-chi + 1j * eta).imag)
coefficient = (1 - with_loss / depth0) / (eta / chi)**2
assert abs(coefficient * 8 - 1) < 1e-3
print(f"loss correction at zero angle: {with_loss/depth0-1:.2e}")
print(f"its coefficient of (eta/chi)^2: {-coefficient:.4f}")

# At the critical angle the depth grows as 1/sqrt(eta)
at_critical = 1 / (k * np.sqrt(2 * eta))
full = solve_wave(critical_angle, at_critical)[2]
quarter = solve_wave(critical_angle, 2 * at_critical, eta=eta / 4)[2]
assert abs(full / at_critical - 1) < 1e-4
assert abs(quarter / full - 2) < 1e-3
print(f"depth ratio at critical angle, eta/4 to eta: {quarter/full:.4f}")

# Well above the critical angle ordinary absorption sets the depth
above = np.radians(0.30)
ordinary = np.sqrt(np.sin(above)**2 - chi) / mu
assert abs(solve_wave(above, ordinary)[2] / ordinary - 1) < 1e-3
print(f"ordinary absorption depth at 0.30 degree: {ordinary/angstrom:.1f}"
      " angstrom")

# Sizes of neglected effects at the working angle (rough inputs)
print("neglected effects at 0.15 degree:")
work_depth = depth_formula(work)
spread_degree = 0.01
low = depth_formula(work - np.radians(spread_degree))
high = depth_formula(work + np.radians(spread_degree))
print(f"depth for angle -/+ {spread_degree} degree: {low/angstrom:.2f},"
      f" {high/angstrom:.2f} angstrom")

extra_electrons, atomic_number = 0.25, 14
chi_bound = chi * (1 + extra_electrons / atomic_number)
print(f"binding: {extra_electrons} extra electrons on {atomic_number}")
print(f"  depth change: {100*(depth_formula(work, chi=chi_bound)/work_depth-1):.2f} %"
      f", at zero angle: {100*(np.sqrt(chi/chi_bound)-1):.2f} %")

z, ideal, _ = solve_wave(work, work_depth)
probe = np.argmin(np.abs(z - work_depth))
oxide_A, oxide_density = 20.0, 0.66
ratio = oxide_density / density_per_A3
rough_A = 5.0
surfaces = {
    f"oxide {oxide_A:.0f} angstrom, {oxide_density} 1/angstrom^3":
        lambda z: ratio * sharp(z) + (1 - ratio) * sharp(z - oxide_A * angstrom),
    f"roughness {rough_A:.0f} angstrom rms":
        lambda z: 0.5 * (1 + erf(z / (np.sqrt(2) * rough_A * angstrom))),
}
for name, profile in surfaces.items():
    _, changed, measured = solve_wave(work, work_depth, profile=profile)
    assert abs(measured / work_depth - 1) < 1e-3
    print(name)
    print(f"  |E|^2 change one depth down: {100*(changed[probe]/ideal[probe]-1):.2f} %"
          f", decay length change: {measured/work_depth-1:.1e}")

plane_A = 1.36
plane = plane_A * angstrom
layered = solve_wave(work, work_depth, step=plane / 16,
                     profile=lambda z: sharp(z) * (1 + np.cos(2*np.pi*z/plane)))[2]
assert abs(layered / work_depth - 1) < 1e-3
print(f"atomic planes {plane_A} angstrom apart, decay length change:"
      f" {layered/work_depth-1:.1e}")

beam_mm = 0.05
print(f"footprint of a {beam_mm} mm beam: {beam_mm/np.sin(work):.1f} mm")
print("OK")
```

Printed output:

```
photon energy: 8000 eV
wavelength: 1.5498 angstrom
wave number k: 4.0542 1/angstrom
electron density: 0.70 1/angstrom^3
absorption length 1/mu: 700000 angstrom
plasma energy: 31.07 eV
chi: 1.5081e-05, from electron motion: 1.5081e-05
eta: 3.5237e-07, eta/chi: 0.0234
delta: 7.5406e-06, beta: 1.7619e-07
critical angle: 0.2225 degree = 3.883 mrad
zero-angle depth c/(2 omega_p): 31.76 angstrom = 3.176 nm
angle (degree) | depth formula, wave (angstrom) | surface |E|^2
  0.0500 | 32.59, 32.59 | 0.2008
  0.1000 | 35.55, 35.55 | 0.7983
  0.1500 | 42.99, 42.99 | 1.7790
  0.2000 | 72.33, 72.33 | 3.0801
  0.2225 | 293.82, 293.82 | 3.2271
  0.3000 | 2458.66, 2458.64 | 1.4328
largest error of small-angle form: 2.3e-05
wave at 0.001 degree, 8000 eV, no loss: 31.758 angstrom
surface |E|^2 at 0.001 degree: 8.08e-05
wave at 0.001 degree, 16000 eV, no loss: 31.759 angstrom
lossless depth at 0.15 degree: 43.00 angstrom
loss correction at zero angle: -6.82e-05
its coefficient of (eta/chi)^2: -0.1250
depth ratio at critical angle, eta/4 to eta: 2.0000
ordinary absorption depth at 0.30 degree: 2458.4 angstrom
neglected effects at 0.15 degree:
depth for angle -/+ 0.01 degree: 40.85, 45.69 angstrom
binding: 0.25 extra electrons on 14
  depth change: -1.60 %, at zero angle: -0.88 %
oxide 20 angstrom, 0.66 1/angstrom^3
  |E|^2 change one depth down: 2.65 %, decay length change: 1.4e-06
roughness 5 angstrom rms
  |E|^2 change one depth down: -0.04 %, decay length change: 1.4e-06
atomic planes 1.36 angstrom apart, decay length change: 5.4e-06
footprint of a 0.05 mm beam: 19.1 mm
OK
```
